# Coupled s and d radial equations for a shallow acceptor: verification in Python

```python
"""Shallow acceptor in the spherical Luttinger model: coupled s/d radial equations.

Result under test, for psi = [f(r) + g(r) T(n)] chi, T(n) = (n.J)^2 - 5/4, J = 3/2:
  -(f''+2f'/r)        - 2f/r + mu (g''+5g'/r+3g/r^2) = E f
  -(g''+2g'/r-6g/r^2) - 2g/r + mu (f''-f'/r)         = E g
n = r/|r|, chi = constant four-spinor, mu = 2*gamma_bar/gamma1,
gamma_bar = (2*gamma2+3*gamma3)/5.  Length unit a* = eps*gamma1*a_Bohr,
energy unit R* = Rydberg/(eps^2*gamma1); hole energies are positive into the band.
"""
import numpy as np
import sympy as sp
from scipy.linalg import eigh, expm
from scipy.special import eval_genlaguerre, gammaln
from scipy.spatial.transform import Rotation
from scipy.constants import physical_constants, k as k_boltz, e as e_charge
from pyscf import gto

# ---------- rough germanium-like input ----------
gamma1, gamma2, gamma3 = 13.0, 4.0, 5.5
eps_r, split_off_meV, core_radius_nm = 16.0, 300.0, 0.25
gamma_bar = (2 * gamma2 + 3 * gamma3) / 5
mu = 2 * gamma_bar / gamma1
rydberg_meV = 1e3 * physical_constants['Rydberg constant times hc in eV'][0]
bohr_nm = 1e9 * physical_constants['Bohr radius'][0]
R_star = rydberg_meV / (eps_r**2 * gamma1)
a_star = bohr_nm * eps_r * gamma1

# ---------- spin matrices and band Hamiltonians ----------
m = np.array([1.5, 0.5, -0.5, -1.5])
J_plus = np.diag(np.sqrt(3.75 - m[1:] * (m[1:] + 1)), 1)
J = np.array([(J_plus + J_plus.T) / 2, (J_plus - J_plus.T) / 2j, np.diag(m)])
one4 = np.eye(4)
S = np.array([[(J[a] @ J[b] + J[b] @ J[a]) / 2 - 1.25 * (a == b) * one4
               for b in range(3)] for a in range(3)])


def T(n):
    return np.einsum('a,b,abij->ij', n, n, S)


def luttinger(g1, g2, g3):
    """Matrices C_ab with kinetic energy sum_ab C_ab k_a k_b (four bands)."""
    C = np.zeros((3, 3, 4, 4), complex)
    for a in range(3):
        for b in range(3):
            if a == b:
                C[a, a] = (g1 + 2.5 * g2) * one4 - 2 * g2 * J[a] @ J[a]
            else:
                C[a, b] = -g3 * (J[a] @ J[b] + J[b] @ J[a])
    return C


def p_orbital_bands(g1, g2, g3):
    """The same for p orbitals x,y,z times spin (six bands)."""
    C = np.zeros((3, 3, 6, 6), complex)
    for a in range(3):
        for b in range(3):
            orb = np.zeros((3, 3))
            if a == b:
                orb = (g1 - 2 * g2) * np.eye(3)
                orb[a, a] = g1 + 4 * g2
            else:
                orb[a, b] = orb[b, a] = 3 * g3
            C[a, b] = np.kron(orb, np.eye(2))
    return C


pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.array([[[(a - b) * (b - c) * (c - a) / 2 for c in range(3)]
                  for b in range(3)] for a in range(3)])
l_dot_sigma = sum(np.kron(-1j * levi[a], pauli[a]) for a in range(3))
spin_orbit = (np.eye(6) - l_dot_sigma) / 3     # 0 for j=3/2, 1 for j=1/2

rng = np.random.default_rng(3)
n = rng.normal(size=3)
n /= np.linalg.norm(n)
assert np.allclose(T(n) @ T(n), one4)
assert np.allclose(np.einsum('aaij->ij', S), 0)       # harmonic: pure L=2
angle = np.array([0.4, -1.1, 0.7])
U = expm(-1j * np.einsum('a,aij->ij', angle, J))
assert np.allclose(U @ T(n) @ U.conj().T, T(Rotation.from_rotvec(angle).apply(n)))
so_val, so_vec = np.linalg.eigh(spin_orbit)
assert np.allclose(so_val, [0, 0, 0, 0, 1, 1])
P = so_vec[:, :4]
kvec = rng.normal(size=3)
h4 = np.einsum('a,b,abij->ij', kvec, kvec, luttinger(gamma1, gamma2, gamma3))
h6 = np.einsum('a,b,abij->ij', kvec, kvec, p_orbital_bands(gamma1, gamma2, gamma3))
assert np.allclose(np.linalg.eigvalsh(h4), np.linalg.eigvalsh(P.conj().T @ h6 @ P))
C_sph = luttinger(1.0, mu / 2, mu / 2)
band = np.linalg.eigvalsh(np.einsum('a,b,abij->ij', n, n, C_sph))
assert np.allclose(band, [1 - mu, 1 - mu, 1 + mu, 1 + mu])


# ---------- derived radial kinetic operator ----------
def radial_kinetic(f, f1, f2, g, g1, g2, r, mu_):
    s_part = -(f2 + 2 * f1 / r) + mu_ * (g2 + 5 * g1 / r + 3 * g / r**2)
    d_part = -(g2 + 2 * g1 / r - 6 * g / r**2) + mu_ * (f2 - f1 / r)
    return s_part, d_part


# ---------- Cartesian kinetic operator on explicit functions ----------
xyz = sp.symbols('x y z', real=True)
rho = sp.symbols('rho', positive=True)
r_xyz = sp.sqrt(sum(q**2 for q in xyz))


def second_derivatives(expr, point):
    D = np.zeros((3, 3))
    where = dict(zip(xyz, [sp.Float(float(p), 30) for p in point]))
    for a in range(3):
        for b in range(a, 3):
            D[a, b] = D[b, a] = float(sp.diff(expr, xyz[a], xyz[b]).evalf(25, subs=where))
    return D


def cartesian_kinetic(f, g, point):
    """4x4 matrix acting on chi: the kinetic operator applied to (f + g T) chi."""
    f, g = sp.sympify(f), sp.sympify(g)
    out = -np.einsum('ab,abij->ij', second_derivatives(f.subs(rho, r_xyz), point), C_sph)
    for c in range(3):
        for d in range(c, 3):
            D = second_derivatives(g.subs(rho, r_xyz) * xyz[c] * xyz[d] / r_xyz**2, point)
            times = 1 if c == d else 2
            out = out - times * np.einsum('ab,abij->ij', D, C_sph) @ S[c, d]
    return out


f_try = (1 + sp.Rational(3, 10) * rho) * sp.exp(-sp.Rational(9, 10) * rho)
g_try = rho * sp.exp(-sp.Rational(13, 10) * rho)
r_try = 1.37
parts = radial_kinetic(f_try, f_try.diff(rho), f_try.diff(rho, 2),
                       g_try, g_try.diff(rho), g_try.diff(rho, 2), rho, mu)
s_val, d_val = [float(q.subs(rho, r_try)) for q in parts]
cart = cartesian_kinetic(f_try, g_try, r_try * n)
operator_error = np.abs(cart - s_val * one4 - d_val * T(n)).max()
assert operator_error < 1e-10

# four power-law solutions of the kinetic operator alone
for power, A, B in [(0, 1, 0), (2, 2.5 * mu, 1), (-1, 1, -mu / 2), (-3, 0, 1)]:
    assert np.abs(cartesian_kinetic(A * rho**power, B * rho**power, r_try * n)).max() < 1e-10

# initial slopes must cancel the Coulomb singularity of H psi
slope_f = -1 / (1 - mu**2)
slope_g = -mu / (4 * (1 - mu**2))
r_small = 1e-5
near = cartesian_kinetic(1 + slope_f * rho, slope_g * rho, r_small * n)
near = near - 2 / r_small * ((1 + slope_f * r_small) * one4 + slope_g * r_small * T(n))
assert np.abs(r_small * near).max() < 1e-3


# ---------- radial eigenproblem in Laguerre functions ----------
def laguerre_set(x, size, beta, d_type):
    """Functions and two r-derivatives, each without the factor exp(-x/2), x=2*beta*r."""
    alpha = 4 if d_type else 2
    rows = []
    for j in range(size):
        norm = np.exp(0.5 * (gammaln(j + 1) - gammaln(j + alpha + 1)))
        p = norm * eval_genlaguerre(j, alpha, x)
        p1 = -norm * eval_genlaguerre(j - 1, alpha + 1, x) if j > 0 else 0 * x
        p2 = norm * eval_genlaguerre(j - 2, alpha + 2, x) if j > 1 else 0 * x
        if d_type:
            p, p1, p2 = x * p, p + x * p1, 2 * p1 + x * p2
        rows.append((p, 2 * beta * (p1 - p / 2), 4 * beta**2 * (p2 - p1 + p / 4)))
    return np.array(rows).transpose(1, 0, 2)


def solve_radial(mu_, size=32, beta=2.0):
    x, w = np.polynomial.laguerre.laggauss(size + 12)
    r = x / (2 * beta)
    weight = w * r**2 / (2 * beta)
    fs, gs = laguerre_set(x, size, beta, False), laguerre_set(x, size, beta, True)
    zero = np.zeros_like(fs)
    F, G = np.concatenate([fs, zero], 1), np.concatenate([zero, gs], 1)
    ks, kd = radial_kinetic(*F, *G, r, mu_)
    overlap = (F[0] * weight) @ F[0].T + (G[0] * weight) @ G[0].T
    kinetic = (F[0] * weight) @ ks.T + (G[0] * weight) @ kd.T
    inv_r = (F[0] * weight / r) @ F[0].T + (G[0] * weight / r) @ G[0].T
    assert np.abs(kinetic - kinetic.T).max() < 1e-7 * np.abs(kinetic).max()
    val, vec = eigh((kinetic + kinetic.T) / 2 - 2 * inv_r, overlap)
    c = vec[:, 0]

    def amplitudes(radius):
        q = 2 * beta * np.atleast_1d(np.asarray(radius, float))
        damp = np.exp(-q / 2)
        return (c[:size] @ laguerre_set(q, size, beta, False)[0] * damp,
                c[size:] @ laguerre_set(q, size, beta, True)[0] * damp)
    if amplitudes(0.0)[0][0] < 0:
        c *= -1
    f, g = c @ F[0], c @ G[0]
    return dict(E=val[0], d_weight=np.sum(weight * g**2),
                mean_r=np.sum(weight * r * (f**2 + g**2)),
                coulomb=2 * c @ inv_r @ c, amplitudes=amplitudes)


sol = solve_radial(mu)
E = sol['E']
assert abs(E - solve_radial(mu, size=24)['E']) < 1e-4
assert abs(solve_radial(0.0)['E'] + 1) < 1e-8
assert -1 / (1 - mu) < E < -1
assert abs(sol['coulomb'] / (-2 * E) - 1) < 2e-3


# ---------- three-dimensional Gaussian diagonalization ----------
def gaussian_integrals(shells):
    basis = [[l, [float(z), 1.0]] for l, zs in shells for z in zs]
    mol = gto.M(atom='H 0 0 0', basis={'H': basis}, spin=1, unit='Bohr', verbose=0)
    nao = mol.nao_nr()
    K = -mol.intor('int1e_ipipovlp', comp=9).reshape(3, 3, nao, nao)
    K = (K + K.transpose(0, 1, 3, 2)) / 2
    kin = mol.intor('int1e_kin')
    assert np.allclose(np.einsum('aaij->ij', K) / 2, kin, atol=1e-7 * np.abs(kin).max())
    ls = np.concatenate([[mol.bas_angular(i)] * ((2 * mol.bas_angular(i) + 1)
                        * mol.bas_nctr(i)) for i in range(mol.nbas)])
    return K, 2 * mol.intor('int1e_nuc'), mol.intor('int1e_ovlp'), ls


def full_matrix(ints, C, onsite=None):
    K, V, ovl, _ = ints
    size = C.shape[-1]
    H = np.kron(V, np.eye(size)).astype(complex)
    for a in range(3):
        for b in range(3):
            H += np.kron(K[a, b], C[a, b])
    if onsite is not None:
        H += np.kron(ovl, onsite)
    return H, np.kron(ovl, np.eye(size))


def lowest_four(H, O):
    return eigh(H, O, subset_by_index=[0, 3])


wide = 0.04 * 2.6**np.arange(13)
mid = 0.1 * 2.6**np.arange(8)
even = gaussian_integrals([(0, wide), (2, wide), (4, mid)])
odd = gaussian_integrals([(1, wide[:10]), (3, wide[:10])])
H_sph, O4 = full_matrix(even, C_sph)
E_sph, v_sph = lowest_four(H_sph, O4)
assert np.ptp(E_sph) < 1e-6                              # fourfold level
assert abs(E_sph[0] / E - 1) < 1e-3                      # finite Gaussian basis
v0 = v_sph[:, 0].reshape(-1, 4)
is_d = even[3] == 2
d_weight_3d = np.real(np.sum(v0[is_d].conj() * (even[2][np.ix_(is_d, is_d)] @ v0[is_d])))
assert abs(d_weight_3d - sol['d_weight']) < 2e-3
E_odd = lowest_four(*full_matrix(odd, C_sph))[0][0]
assert E_odd > E

# the even basis stops at g functions, so the warping and split-off
# corrections below come out roughly a fifth too small
C_cub = luttinger(gamma1, gamma2, gamma3) / gamma1
H_cub, _ = full_matrix(even, C_cub)
first_order = np.abs(v_sph.conj().T @ (H_cub - H_sph) @ v_sph).max()
assert first_order < 1e-6
E_cub = lowest_four(H_cub, O4)[0][0]
assert E_cub < E_sph[0]
C_six = p_orbital_bands(gamma1, gamma2, gamma3) / gamma1
E_six = lowest_four(*full_matrix(even, C_six, split_off_meV / R_star * spin_orbit))[0][0]
assert E_six < E_cub

# ---------- sizes of further neglected effects ----------
q, wq = np.polynomial.legendre.leggauss(20)
rc = core_radius_nm / a_star
rq = rc * (q + 1) / 2
fq, gq = sol['amplitudes'](rq)
# first-order expectation value only: first order fails for this core,
# so this is not the size of the actual shift
core_shift = R_star * 2 * (eps_r - 1) * np.sum(wq * rc / 2 * rq * (fq**2 + gq**2))
binding = -E * R_star
mean_r_nm = sol['mean_r'] * a_star
field_kV_cm = binding * 1e-3 / (mean_r_nm * 1e-7) / 1e3
overlap_density = (0.25 / (2 * mean_r_nm / 3 * 1e-7))**3

# ---------- output ----------
print(f"gamma1, gamma2, gamma3 (rough)        : {gamma1}, {gamma2}, {gamma3}")
print(f"relative permittivity (rough)         : {eps_r}")
print(f"split-off energy (rough)              : {split_off_meV:.0f} meV")
print(f"gamma_bar                             : {gamma_bar:.3f}")
print(f"mu                                    : {mu:.4f}")
print(f"heavy-hole mass                       : {1/(gamma1-2*gamma_bar):.4f} m0")
print(f"light-hole mass                       : {1/(gamma1+2*gamma_bar):.4f} m0")
print(f"length unit a*                        : {a_star:.3f} nm")
print(f"energy unit R*                        : {R_star:.4f} meV")
print(f"Cartesian minus radial operator, max  : {operator_error:.1e} (reduced units)")
print(f"initial slope f'(0)/f(0)              : {slope_f:.4f} per a*")
print(f"initial slope g'(0)/f(0)              : {slope_g:.4f} per a*")
for mu_t in (0.0, 0.25, 0.5, 0.75):
    t = solve_radial(mu_t)
    print(f"mu = {mu_t:.2f}: E, d weight               : {t['E']:.4f} R*, {t['d_weight']:.4f}")
print(f"ground energy E, radial equations     : {E:.5f} R*")
print(f"ground energy E, 3D Gaussians         : {E_sph[0]:.5f} R*")
print(f"lower bound -1/(1-mu)                 : {-1/(1-mu):.4f} R*")
print(f"Coulomb expectation <2/r>             : {sol['coulomb']:.4f} R*")
print(f"binding energy                        : {binding:.3f} meV")
print(f"hydrogenic binding, heavy mass only   : {R_star/(1-mu):.3f} meV")
print(f"hydrogenic binding, light mass only   : {R_star/(1+mu):.3f} meV")
print(f"d weight, radial equations            : {sol['d_weight']:.4f}")
print(f"d weight, 3D Gaussians                : {d_weight_3d:.4f}")
print(f"mean radius                           : {mean_r_nm:.3f} nm")
for r_nm in (2.0, 5.0, 10.0, 20.0):
    fr, gr = [u[0] / a_star**1.5 for u in sol['amplitudes'](r_nm / a_star)]
    print(f"r = {r_nm:4.1f} nm: f, g                    : {fr:.5f}, {gr:.5f} nm^-3/2")
print(f"lowest odd-parity binding             : {-E_odd*R_star:.3f} meV")
print(f"warping, first-order matrix, max      : {first_order:.1e} R*")
print(f"warping, added binding (s,d,g only)   : {(E_sph[0]-E_cub)*R_star:.4f} meV")
print(f"split-off, added binding (s,d,g only) : {(E_cub-E_six)*R_star:.4f} meV")
print(f"core radius for bare Coulomb (rough)  : {core_radius_nm} nm")
print(f"unscreened core, first order (fails)  : {core_shift:.3f} meV")
print(f"thermal energy at 300 K               : {300*k_boltz/e_charge*1e3:.2f} meV")
print(f"thermal energy at 10 K                : {10*k_boltz/e_charge*1e3:.3f} meV")
print(f"field scale binding/(e*mean radius)   : {field_kV_cm:.2f} kV/cm")
print(f"acceptor density for overlap (rough)  : {overlap_density:.1e} cm^-3")
print("success")
```

Printed output:

```
gamma1, gamma2, gamma3 (rough)        : 13.0, 4.0, 5.5
relative permittivity (rough)         : 16.0
split-off energy (rough)              : 300 meV
gamma_bar                             : 4.900
mu                                    : 0.7538
heavy-hole mass                       : 0.3125 m0
light-hole mass                       : 0.0439 m0
length unit a*                        : 11.007 nm
energy unit R*                        : 4.0882 meV
Cartesian minus radial operator, max  : 5.6e-16 (reduced units)
initial slope f'(0)/f(0)              : -2.3163 per a*
initial slope g'(0)/f(0)              : -0.4365 per a*
mu = 0.00: E, d weight               : -1.0000 R*, 0.0000
mu = 0.25: E, d weight               : -1.0599 R*, 0.0267
mu = 0.50: E, d weight               : -1.2985 R*, 0.1098
mu = 0.75: E, d weight               : -2.1450 R*, 0.2590
ground energy E, radial equations     : -2.17212 R*
ground energy E, 3D Gaussians         : -2.17198 R*
lower bound -1/(1-mu)                 : -4.0625 R*
Coulomb expectation <2/r>             : 4.3442 R*
binding energy                        : 8.880 meV
hydrogenic binding, heavy mass only   : 16.609 meV
hydrogenic binding, light mass only   : 2.331 meV
d weight, radial equations            : 0.2619
d weight, 3D Gaussians                : 0.2619
mean radius                           : 8.340 nm
r =  2.0 nm: f, g                    : 0.12255, -0.01246 nm^-3/2
r =  5.0 nm: f, g                    : 0.06006, -0.01825 nm^-3/2
r = 10.0 nm: f, g                    : 0.01838, -0.01388 nm^-3/2
r = 20.0 nm: f, g                    : 0.00224, -0.00410 nm^-3/2
lowest odd-parity binding             : 3.807 meV
warping, first-order matrix, max      : 6.4e-14 R*
warping, added binding (s,d,g only)   : 0.4787 meV
split-off, added binding (s,d,g only) : 0.3584 meV
core radius for bare Coulomb (rough)  : 0.25 nm
unscreened core, first order (fails)  : 1.461 meV
thermal energy at 300 K               : 25.85 meV
thermal energy at 10 K                : 0.862 meV
field scale binding/(e*mean radius)   : 10.65 kV/cm
acceptor density for overlap (rough)  : 9.1e+16 cm^-3
success
```
